# How moire bandwidth and Coulomb repulsion scale with the period: a numerical check

```python
"""
Result under test: in a triangular moire potential
    V(r) = -2 V0 sum_j cos(G_j.r),   |G_j| = 4 pi/(sqrt(3) a),
at fixed depth V0 and mass m, the lowest band has width
    W = 9 t,  t = 32 V0 sqrt(2/(pi sigma D)) exp(-sigma),
    sigma = (8/pi) a sqrt(m V0)/hbar   (tunnelling action over hbar),
    D = 3 sin(pi lam)/(2 pi), lam(lam+1) = 2/3  (transverse fluctuations),
for large sigma, while the on-site Coulomb integral tends to
    U = e^2/(4 pi eps0 eps) sqrt(pi/2)/ell,  ell^2 = hbar a/(4 pi sqrt(m V0)),
which falls only as a^(-1/2).  At moderate sigma the orbital swells: its
squared length is u ell^2 with u = exp(4 u/(3 sigma)).
Energies are in meV and lengths in nm.
"""
import numpy as np
from scipy import constants as sc
from scipy.integrate import quad, solve_ivp
from scipy.linalg import eigh
from scipy.special import ellipkm1, gamma

HBAR2_ME = sc.hbar**2 / sc.m_e / sc.e * 1e3 * 1e18      # meV nm^2
COULOMB = sc.e / (4 * np.pi * sc.epsilon_0) * 1e3 * 1e9  # meV nm
K_B = sc.k / sc.e * 1e3                                  # meV/K

MASS, V0, EPS, A0 = 0.5, 15.0, 10.0, 8.0
LAM = (-1 + np.sqrt(1 + 8 / 3)) / 2
DET = 3 * np.sin(np.pi * LAM) / (2 * np.pi)


def potential(x, y, a, v=V0):
    gy = 4 * np.pi * y / (np.sqrt(3) * a)
    return -2 * v * (np.cos(gy)
                     + 2 * np.cos(gy / 2) * np.cos(2 * np.pi * x / a))


def sigma_of(a):
    return 8 / np.pi * a * np.sqrt(MASS * V0 / HBAR2_ME)


def period_of(sigma):
    return sigma / sigma_of(1.0)


def hopping_formula(a):
    s = sigma_of(a)
    return 32 * V0 * np.sqrt(2 / (np.pi * s * DET)) * np.exp(-s)


def orbital_length(a):
    return np.sqrt(a / (4 * np.pi) * np.sqrt(HBAR2_ME / (MASS * V0)))


def coulomb_formula(a):
    return COULOMB / EPS * np.sqrt(np.pi / 2) / orbital_length(a)


def swelling(sigma):
    """Squared-length factor u of the best Gaussian in the cosine well."""
    u = 1.0
    for _ in range(200):
        u = np.exp(4 * u / (3 * sigma))
    return u


# ---------- plane-wave bands ----------
def hamiltonian(k1, k2, a, mass=MASS, v=V0, phase=0.0, n_max=7):
    n = np.arange(-n_max, n_max + 1)
    n1, n2 = [g.ravel() for g in np.meshgrid(n, n, indexing="ij")]
    p1, p2 = k1 + n1, k2 + n2
    q2 = (2 * np.pi / a)**2 * 4 / 3 * (p1**2 + p2**2 - p1 * p2)
    d1 = n1[:, None] - n1[None, :]
    d2 = n2[:, None] - n2[None, :]
    plus = (((d1 == 0) & (d2 == 1)) | ((d1 == 1) & (d2 == 0))
            | ((d1 == -1) & (d2 == -1))).astype(float)
    if phase == 0.0:
        h = -v * (plus + plus.T)
    else:
        h = -v * (np.exp(1j * phase) * plus + np.exp(-1j * phase) * plus.T)
    return h + np.diag(HBAR2_ME / (2 * mass) * q2)


def lowest(k1, k2, a, **kw):
    return eigh(hamiltonian(k1, k2, a, **kw), eigvals_only=True,
                subset_by_index=[0, 0])[0]


def width_exact(a, **kw):
    return lowest(1 / 3, 2 / 3, a, **kw) - lowest(0, 0, a, **kw)


# ---------- Wannier orbital and its Coulomb integral ----------
def wannier_coulomb(a, n_max=6, kernels=(lambda q: 1 / EPS + 0 * q,)):
    nk, cell = 6, 20
    n = np.arange(-n_max, n_max + 1)
    s = np.arange(-nk * cell // 2, nk * cell // 2) / cell
    orbital = np.zeros((s.size, s.size), complex)
    for i in range(nk):
        for j in range(nk):
            k1, k2 = i / nk, j / nk
            c = eigh(hamiltonian(k1, k2, a, n_max=n_max),
                     subset_by_index=[0, 0])[1][:, 0]
            c = c * np.sign(c.sum())          # Bloch wave positive at a minimum
            e1 = np.exp(2j * np.pi * np.outer(s, k1 + n))
            e2 = np.exp(2j * np.pi * np.outer(s, k2 + n))
            orbital += e1 @ c.reshape(n.size, n.size) @ e2.T
    rho = np.abs(orbital)**2
    rho = (rho / rho.sum()).ravel()
    s1, s2 = np.meshgrid(s, s, indexing="ij")
    x = (a * (s1 + s2 / 2)).ravel()
    y = (a * np.sqrt(3) / 2 * s2).ravel()
    nodes, weights = np.polynomial.legendre.leggauss(40)
    q_max = 6.5 / orbital_length(a)
    q, wq = q_max * (nodes + 1) / 2, q_max * weights / 2
    angular = np.zeros(q.size)
    for th in (np.arange(6) + 0.5) * np.pi / 18:
        r = x * np.cos(th) + y * np.sin(th)
        angular += np.abs(np.exp(-1j * np.outer(q, r)) @ rho)**2 / 6
    return [COULOMB * np.sum(wq * angular * f(q)) for f in kernels]


# ---------- two carriers in one harmonic well ----------
def pair_shift(strength, size=9):
    """Interaction energy over hbar*omega; strength = e^2/(4 pi eps0 eps ell hbar omega)."""
    def moment(p):
        return 2**(p / 2) * gamma(p / 2 + 1)
    h, o = np.zeros((size, size)), np.zeros((size, size))
    for i in range(size):
        for j in range(size):
            p = i + j
            o[i, j] = moment(p)
            kinetic = -p / 2 * moment(p) + moment(p + 2) / 4
            if i * j > 0:
                kinetic += i * j * moment(p - 2)
            h[i, j] = kinetic + moment(p + 2) / 4 + strength * moment(p - 1)
    d = 1 / np.sqrt(np.diag(o))
    scale = np.outer(d, d)
    return eigh(h * scale, o * scale, eigvals_only=True)[0] - 1


def pair_energy(a):
    hw = 32 * V0 / sigma_of(a)
    return hw * pair_shift(COULOMB / (EPS * orbital_length(a) * hw))


# ---------- tests: path, action, fluctuations ----------
action = quad(lambda x: np.sqrt(2 * MASS / HBAR2_ME
              * max(potential(x, 0, A0) + 6 * V0, 0.0)), 0, A0)[0]
assert abs(action / sigma_of(A0) - 1) < 1e-6

gx, frac = np.meshgrid(np.linspace(0, A0 / 2, 201), np.linspace(-1, 1, 201))
gy = frac * gx / np.sqrt(3)
slack = potential(gx, gy, A0) + 6 * V0 - 8 * V0 * np.sin(np.pi * gx / A0)**2
assert slack.min() > -1e-10 * V0

step = 1e-3
m_omega2 = 16 * np.pi**2 * V0 / A0**2
hbar_omega = np.sqrt(HBAR2_ME / MASS * m_omega2)
assert abs(hbar_omega * action / (32 * V0) - 1) < 1e-6


def track(u):
    return 2 * A0 / np.pi * np.arctan(np.exp(u))


for u in np.linspace(-3, 3, 13):
    accel = (track(u + step) - 2 * track(u) + track(u - step)) / step**2
    x = track(u)
    slope = (potential(x + step, 0, A0) - potential(x - step, 0, A0)) / (2 * step)
    assert abs(m_omega2 * accel - slope) < 1e-3 * V0
    bend = (potential(x, step, A0) - 2 * potential(x, 0, A0)
            + potential(x, -step, A0)) / step**2
    assert abs(bend / m_omega2 - (1 - 2 / 3 / np.cosh(u)**2)) < 1e-4

far = 12.0
flow = solve_ivp(lambda u, z: [z[1], (1 - 2 / 3 / np.cosh(u)**2) * z[0]],
                 (-far, far), [1.0, 1.0], rtol=1e-10, atol=1e-12)
det_numeric = flow.y[0, -1] * np.exp(-2 * far)
assert abs(det_numeric / DET - 1) < 1e-5

# ---------- tests: bands against the tunnelling formula ----------
sig_list = np.array([10.0, 13.0, 17.0, 22.0])
ratios = np.array([width_exact(period_of(s), n_max=9)
                   / (9 * hopping_formula(period_of(s))) for s in sig_list])
limit = sum(r * np.prod([s / (s - o) for o in sig_list if o != s])
            for r, s in zip(ratios, sig_list))
assert abs(limit - 1) < 0.01       # remainder of a cubic extrapolation in 1/sigma

w16, w20 = width_exact(16.0, n_max=9), width_exact(20.0, n_max=9)
decay = -np.log(w20 * np.sqrt(20.0) / (w16 * np.sqrt(16.0))) / 4
assert abs(decay / sigma_of(1.0) - 1) < 0.03   # finite-sigma corrections

# ---------- tests: Coulomb integral ----------


def ring(al):
    s2 = np.sin(2 * al)
    return (np.sin(al) * np.cos(al) / (np.sin(al) + np.cos(al))
            * ellipkm1((1 - s2) / (1 + s2)))


gauss = 2 / np.sqrt(np.pi) * 2 * quad(ring, 0, np.pi / 4)[0]
assert abs(gauss / np.sqrt(np.pi / 2) - 1) < 1e-5
u_ratio = [wannier_coulomb(period_of(s), n_max=8)[0]
           / coulomb_formula(period_of(s)) for s in (10.0, 20.0)]
assert abs(2 * u_ratio[1] - u_ratio[0] - 1) < 0.02  # linear extrapolation in 1/sigma
swell_ratio = [swelling(s)**-0.5 for s in (10.0, 20.0)]
assert abs(u_ratio[0] - swell_ratio[0]) < 0.02      # orbital not exactly Gaussian
assert abs(u_ratio[1] - swell_ratio[1]) < 0.01
assert abs(pair_shift(1.0) - 1) < 1e-7              # exactly solvable coupling

# ---------- worked example ----------
periods = [5.0, 6.0, 7.0, 8.0, 10.0, 12.0]
widths = [width_exact(a) for a in periods]
local = -np.diff(np.log(widths)) / np.diff(np.log(periods))
assert np.all(np.diff(local) > 0)   # no single power law fits the width

mesh = [(i / 6, j / 6) for i in range(6) for j in range(6)]
two = np.array([eigh(hamiltonian(k1, k2, A0), eigvals_only=True,
                     subset_by_index=[0, 1]) for k1, k2 in mesh])
ks = np.array(mesh)
t1 = -np.mean(two[:, 0] * np.cos(2 * np.pi * ks[:, 0]))
t2 = -np.mean(two[:, 0] * np.cos(2 * np.pi * (ks[:, 0] + ks[:, 1])))
w8 = width_exact(A0)
assert abs(np.ptp(two[:, 0]) / w8 - 1) < 1e-6
gap = two[:, 1].min() - two[:, 0].max()

GATE, KAPPA, R0 = 20.0, 5.0, 2.0
u_wan, u_gate, u_layer = wannier_coulomb(A0, kernels=(
    lambda q: 1 / EPS + 0 * q,
    lambda q: np.tanh(q * GATE) / EPS,
    lambda q: 1 / (KAPPA * (1 + R0 * q))))
lo, hi = 7.5, 8.5
span = np.log(hi / lo)
exp_w = np.log(width_exact(hi) / width_exact(lo)) / span
exp_u = np.log(wannier_coulomb(hi)[0] / wannier_coulomb(lo)[0]) / span
exp_pair = np.log(pair_energy(hi) / pair_energy(lo)) / span
log_u = np.log(swelling(sigma_of(A0)))
exp_swell = -0.5 + log_u / (2 * (1 - log_u))
exp_far = -0.5 + np.log(u_ratio[1] / u_ratio[0]) / np.log(2)
assert abs(exp_u - exp_swell) < 0.08        # orbital not exactly Gaussian
assert abs(exp_far + 0.5) < abs(exp_u + 0.5)  # tends to -1/2 at long period
assert -2 / 3 < exp_pair < -0.5
assert pair_energy(A0) < coulomb_formula(A0)

print(f"mass = {MASS} m_e, V0 = {V0} meV, eps = {EPS}")
print(f"barrier at saddle 8 V0 = {8*V0:.0f} meV; peak-to-peak 9 V0 = {9*V0:.0f} meV")
print(f"sigma per nm of period = {sigma_of(1.0):.4f} 1/nm")
print(f"lambda = {LAM:.5f}, D = {DET:.5f}, D numeric = {det_numeric:.5f}")
print(f"D^(-1/2) = {DET**-0.5:.4f}")
print("test: sigma, W(bands)/W(formula)")
for s, r in zip(sig_list, ratios):
    print(f"  {s:4.0f}  {r:.4f}")
print(f"extrapolated ratio at infinite sigma = {limit:.4f}")
print(f"decay rate from bands, 16 to 20 nm = {decay:.4f} 1/nm")
print(f"U(Wannier)/U(Gauss) at sigma 10, 20 = {u_ratio[0]:.4f}, {u_ratio[1]:.4f}")
print(f"same from swelling law = {swell_ratio[0]:.4f}, {swell_ratio[1]:.4f}")
print(f"mean exponent of U, sigma 10 to 20 = {exp_far:.3f}")
print("a/nm sigma W_formula/meV W_bands/meV U_Gauss/meV U_pair/meV U_Gauss/W_bands")
for a, w in zip(periods, widths):
    print(f"{a:4.0f} {sigma_of(a):6.3f} {9*hopping_formula(a):9.4f} {w:9.4f}"
          f" {coulomb_formula(a):7.1f} {pair_energy(a):7.1f}"
          f" {coulomb_formula(a)/w:9.2f}")
print(f"W_bands(5 nm)/W_bands(12 nm) = {widths[0]/widths[-1]:.1f}")
print(f"U_Gauss(5 nm)/U_Gauss(12 nm) = {coulomb_formula(5)/coulomb_formula(12):.3f}")
print("All lines below: a = 8 nm")
print(f"hbar omega = {hbar_omega:.2f} meV, ell = {orbital_length(A0):.3f} nm")
print(f"t formula = {hopping_formula(A0):.4f} meV, t1 bands = {t1:.4f} meV")
print(f"t2/t1 from bands = {t2/t1:.4f}")
print(f"gap to next band = {gap:.2f} meV")
print(f"local exponent of W: bands {exp_w:.3f}, formula {-(sigma_of(A0)+0.5):.3f}")
print(f"swelling factor u = {swelling(sigma_of(A0)):.4f}")
print(f"local exponent of U: Wannier {exp_u:.3f}, swelling law {exp_swell:.3f}")
print(f"local exponent of pair energy = {exp_pair:.3f}")
print(f"W, mass +10% = {width_exact(A0, mass=1.1*MASS):.4f} meV")
print(f"W, depth +10% = {width_exact(A0, v=1.1*V0):.4f} meV")
print(f"W, shape phase 45 deg = {width_exact(A0, phase=np.pi/4):.4f} meV")
print(f"U Wannier, eps = {EPS:.0f}: {u_wan:.1f} meV")
print(f"U Wannier, two gates at {GATE:.0f} nm: {u_gate:.1f} meV")
print(f"U Wannier, kappa = {KAPPA:.0f}, layer length {R0:.0f} nm: {u_layer:.1f} meV")
print(f"neighbour repulsion e^2/(4 pi eps0 eps a) = {COULOMB/(EPS*A0):.2f} meV")
print(f"W_bands/k_B = {w8/K_B:.1f} K; k_B T at 4 K = {4*K_B:.3f} meV")
print("ALL CHECKS PASSED")
```

Running it gives:

```
mass = 0.5 m_e, V0 = 15.0 meV, eps = 10.0
barrier at saddle 8 V0 = 120 meV; peak-to-peak 9 V0 = 135 meV
sigma per nm of period = 0.7989 1/nm
lambda = 0.45743, D = 0.47320, D numeric = 0.47320
D^(-1/2) = 1.4537
test: sigma, W(bands)/W(formula)
    10  0.9082
    13  0.9299
    17  0.9465
    22  0.9589
extrapolated ratio at infinite sigma = 1.0069
decay rate from bands, 16 to 20 nm = 0.7951 1/nm
U(Wannier)/U(Gauss) at sigma 10, 20 = 0.9289, 0.9676
same from swelling law = 0.9251, 0.9648
mean exponent of U, sigma 10 to 20 = -0.441
a/nm sigma W_formula/meV W_bands/meV U_Gauss/meV U_pair/meV U_Gauss/W_bands
   5  3.995   46.1713   26.9000   160.3   126.4      5.96
   6  4.793   18.9593   12.9532   146.3   113.4     11.29
   7  5.592    7.8957    6.0385   135.4   103.3     22.43
   8  6.391    3.3223    2.7274   126.7    95.3     46.45
  10  7.989    0.6013    0.5282   113.3    83.2    214.52
  12  9.587    0.1111    0.1004   103.4    74.4   1030.62
W_bands(5 nm)/W_bands(12 nm) = 268.0
U_Gauss(5 nm)/U_Gauss(12 nm) = 1.549
All lines below: a = 8 nm
hbar omega = 75.10 meV, ell = 1.425 nm
t formula = 0.3691 meV, t1 bands = 0.3076 meV
t2/t1 from bands = -0.0251
gap to next band = 44.47 meV
local exponent of W: bands -6.445, formula -6.891
swelling factor u = 1.3159
local exponent of U: Wannier -0.276, swelling law -0.311
local exponent of pair energy = -0.606
W, mass +10% = 1.9872 meV
W, depth +10% = 2.1859 meV
W, shape phase 45 deg = 7.2314 meV
U Wannier, eps = 10: 110.2 meV
U Wannier, two gates at 20 nm: 105.2 meV
U Wannier, kappa = 5, layer length 2 nm: 126.1 meV
neighbour repulsion e^2/(4 pi eps0 eps a) = 18.00 meV
W_bands/k_B = 31.7 K; k_B T at 4 K = 0.345 meV
ALL CHECKS PASSED
```
